\section{Worked problem: energy loss of a silicon inversion layer in the Bloch--Gr\"uneisen regime}

\subsection{Statement}

A long silicon MOSFET channel is held at a lattice temperature $T=0.5$ K. A homogeneous field $E$ along the channel heats its electrons to a temperature $T_e>T$. The electrons give their energy to acoustic phonons. Find $T_e$ from the balance between Joule heating and phonon emission.

The data are as follows.

\begin{center}
\begin{tabular}{lll}
Quantity & Value & Status\\
\hline
Lattice temperature $T$ & 0.5 K & given\\
Sheet density $n$ & 0.04 nm$^{-2}$ & given\\
Field $E$ & 0.1 V/m & given\\
Sheet resistance $R_\square$ at this field & 200 $\Omega$ & given\\
Elastic constant $C_{11}$ of Si & 165.64 GPa & Oses 2018\\
Static dielectric constant $\kappa_{\mathrm s}$ of Si & 11.7 & Ioffe Institute, 300 K\\
Dielectric constant $\kappa_{\mathrm{ox}}$ of the oxide & 4 & assumed\\
Mass density $\rho$ & 2300 kg/m$^3$ & assumed\\
Deformation potential $D$ & 9 eV & assumed\\
In-plane mass $m/m_e$ & 0.2 & assumed\\
Number of occupied valleys & 2 & assumed
\end{tabular}
\end{center}

The two cited constants are compiled values; the source of $C_{11}$ states no temperature. The model uses both constants at $T$.

\begin{enumerate}
\item[(a)] Find the Bloch--Gr\"uneisen temperature $T_{\mathrm{BG}}=2\hbar u k_F/k_B$, where $u$ is the longitudinal sound velocity and $k_F$ the Fermi wavenumber.
\item[(b)] Derive the power loss per area, $P/A$, for $T_e\ll T_{\mathrm{BG}}$, without and with screening.
\item[(c)] Compute $T_e$ in both cases.
\item[(d)] Find how the screened $T_e$ varies with the field.
\item[(e)] Find the exponents for piezoelectric coupling, and the loss of graphene to two-dimensional phonons.
\end{enumerate}

\subsection{Premises of the model}

The electrons occupy one subband of zero thickness with an isotropic parabolic dispersion. Their distribution is a Fermi function at $T_e$, with $k_BT_e\ll E_F$. The phonons are longitudinal waves of an unbounded isotropic solid, $\omega=uQ$, in equilibrium at $T$. Both valleys couple to the dilatation with the same constant $D$. The sound velocity is smaller than the Fermi velocity $v_F$. The mean free path $\ell$ satisfies $q\ell\gg1$ for the phonons that carry the loss, so that plane waves describe the electrons. Heat flow to the contacts is left out.

A three-dimensional phonon wavevector has magnitude $Q$ and makes an angle $\theta$ with the normal of the layer. Its in-plane part is $q=Q\sin\theta$. In-plane momentum is conserved; the normal component is not, because the layer is thin. SI units are used, and $e>0$ is the elementary charge.

\subsection{Solution (a): scales}

The degeneracy of spin and valley is $g=4$. Counting states in the Fermi disc gives $n=gk_F^2/(4\pi)$. Hence
\begin{equation}
k_F=\sqrt{\frac{4\pi n}{g}},\qquad v_F=\frac{\hbar k_F}{m},\qquad \nu=\frac{gm}{2\pi\hbar^2},\qquad u=\sqrt{\frac{C_{11}}{\rho}} ,
\label{eq:scales}
\end{equation}
where $\nu$ is the density of states per area and energy. The last relation is that of a longitudinal wave along a cube axis; the isotropic model uses it for all directions.

The values are $k_F=0.354$ nm$^{-1}$, $v_F=205$ km/s, $\nu=1.67$ eV$^{-1}$nm$^{-2}$ and $u=8.49$ km/s. The Fermi energy is $E_F=\hbar^2k_F^2/(2m)=23.9$ meV. The Bloch--Gr\"uneisen temperature follows as
\begin{equation}
T_{\mathrm{BG}}=\frac{2\hbar u k_F}{k_B}=46.0\ \mathrm{K}.
\end{equation}
A phonon of energy $k_BT_{\mathrm{BG}}$ has wavenumber $2k_F$, the diameter of the Fermi disc. At $T_e\ll T_{\mathrm{BG}}$ thermal phonons have $q\ll 2k_F$ and scatter electrons through small angles.

\subsection{Solution (b): power loss}

\paragraph{Coupling.} The perturbation is $D\,\nabla\cdot\mathbf w$, where $\mathbf w$ is the displacement. A longitudinal mode in a volume $V$ has the quantum amplitude $\sqrt{\hbar/(2\rho\omega V)}$. The squared matrix element for one phonon, apart from the occupation factor, is therefore
\begin{equation}
|M_Q|^2=\frac{\hbar D^2Q^2}{2\rho\omega V}=\frac{\hbar D^2 Q}{2\rho uV}.
\label{eq:M}
\end{equation}

\paragraph{Emission minus absorption.} Let $f_{\mathbf k}$ be the Fermi function at $T_e$ and let $N(T)=[\exp(\hbar\omega/k_BT)-1]^{-1}$. For states whose energies differ by $\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}=\hbar\omega$, the Fermi function obeys
\begin{equation}
f_{\mathbf k+\mathbf q}(1-f_{\mathbf k})=(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\,N(T_e).
\end{equation}
The reverse product is $f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})=(f_{\mathbf k}-f_{\mathbf k+\mathbf q})[N(T_e)+1]$. Emission carries the factor $N(T)+1$ and absorption the factor $N(T)$. Their difference is
\begin{equation}
(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\,[N(T_e)-N(T)],
\end{equation}
which vanishes at $T_e=T$.

Fermi's golden rule, summed over the modes with weight $\hbar\omega$, now gives
\begin{equation}
\frac PA=\int\!\frac{d^3Q}{(2\pi)^3}\,\hbar\omega\,\frac{2\pi}{\hbar}\,V|M_Q|^2\,S(q,\omega)\,[N(T_e)-N(T)] ,
\label{eq:golden}
\end{equation}
\begin{equation}
S(q,\omega)=g\int\!\frac{d^2k}{(2\pi)^2}\,(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\,\delta(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}-\hbar\omega).
\end{equation}

\paragraph{Electron factor.} For $q\ll k_F$ the energy difference is $\hbar v_Fq\cos\varphi$, where $\varphi$ is the angle between $\mathbf k$ and $\mathbf q$. The average over $\varphi$ gives
\begin{equation}
\big\langle\delta(\hbar v_Fq\cos\varphi-\hbar\omega)\big\rangle=\frac{1}{\pi\hbar v_Fq\sqrt{1-x^2}},\qquad x=\frac{\omega}{v_Fq}<1 .
\end{equation}
It is zero for $x>1$. The energy integral of $f(\varepsilon)-f(\varepsilon+\hbar\omega)$ is $\hbar\omega$ in a degenerate gas. Together,
\begin{equation}
S=\frac{\nu\,\omega}{\pi v_Fq\sqrt{1-x^2}}=\frac{\nu u}{\pi v_F\sin\theta\sqrt{1-x^2}},\qquad x=\frac{s}{\sin\theta},\quad s=\frac{u}{v_F}.
\label{eq:S}
\end{equation}

\paragraph{Unscreened loss.} Inserting (\ref{eq:M}) and (\ref{eq:S}) into (\ref{eq:golden}) yields
\begin{equation}
\frac PA=\frac{\hbar D^2\nu u}{4\pi^2\rho v_F}\int_0^\infty\!dQ\,Q^4[N(T_e)-N(T)]\int\!\frac{d\theta}{\sqrt{1-s^2/\sin^2\theta}} .
\label{eq:unscr}
\end{equation}
The angular range is $\sin\theta>s$. With $c=\cos\theta$ the angular integral becomes
\begin{equation}
\int_{-c_0}^{c_0}\frac{dc}{\sqrt{c_0^2-c^2}}=\pi,\qquad c_0^2=1-s^2,
\end{equation}
for every $s<1$. The radial integral of each Planck factor is $4!\,\zeta(5)\,(k_BT/\hbar u)^5$, where $\zeta$ is the Riemann zeta function. The result is
\begin{equation}
\frac PA=\Sigma_5\,(T_e^5-T^5),\qquad \Sigma_5=\frac{4!\,\zeta(5)\,D^2\nu k_B^5}{4\pi\rho v_F\hbar^4u^4}.
\label{eq:five}
\end{equation}

\paragraph{Screening.} The electrons respond to the phonon potential. Let $U$ be the total potential energy at in-plane wavenumber $q$, and $U_0$ the part due to the lattice. The static response of the degenerate gas for $q<2k_F$ is $\delta n=-\nu U$. The silicon and the oxide are treated as half-spaces, with the gate far away. A sheet of charge between them produces a potential that decays as $e^{-q|z|}$, and Gauss's law gives the potential energy $e^2\delta n/(2\epsilon_0\bar\kappa q)$ with $\bar\kappa=(\kappa_{\mathrm s}+\kappa_{\mathrm{ox}})/2$. Solving $U=U_0+e^2\delta n/(2\epsilon_0\bar\kappa q)$ for $U$ yields
\begin{equation}
U=\frac{U_0}{1+q_s/q},\qquad q_s=\frac{e^2\nu}{2\epsilon_0\bar\kappa}.
\label{eq:screen}
\end{equation}
Here $q_s=1.93$ nm$^{-1}$. For $q\ll q_s$ the squared matrix element acquires the factor $(q/q_s)^2=Q^2\sin^2\theta/q_s^2$.

The radial integrand thus gains $Q^2$, and its integral becomes $6!\,\zeta(7)\,(k_BT/\hbar u)^7$. The angular integral gains $\sin^2\theta$. The substitution $c=c_0\sin t$ turns it into
\begin{equation}
\int_{-\pi/2}^{\pi/2}\!dt\,(1-c_0^2\sin^2t)=\frac{\pi}{2}(1+s^2).
\end{equation}
Static screening is a premise for slow phonons, $u\ll v_F$, so the limit $s\to0$ is taken; here $s^2=0.0017$. The screened loss is
\begin{equation}
\frac PA=\Sigma_7\,(T_e^7-T^7),\qquad \Sigma_7=\frac{6!\,\zeta(7)\,D^2\nu k_B^7}{8\pi\rho v_Fq_s^2\hbar^6u^6}.
\label{eq:seven}
\end{equation}
Inserting $\nu$, $v_F$ and $q_s$ removes the mass:
\begin{equation}
\Sigma_7=\frac{6!\,\zeta(7)\,D^2(\epsilon_0\bar\kappa)^2k_B^7}{g\rho e^4k_F\hbar^5u^6}.
\label{eq:nomass}
\end{equation}
A heavier mass raises the density of states and lowers the Fermi velocity, but it strengthens the screening by the compensating amount. At fixed $g$ and fixed $n$ the assumed mass therefore has no influence on the screened loss. At fixed $g$ the coefficient falls with density as $n^{-1/2}$.

\subsection{Solution (c): electron temperature}

The Joule power per area is
\begin{equation}
\frac PA=\frac{E^2}{R_\square}=\frac{(0.1\ \mathrm{V/m})^2}{200\ \Omega}=50.0\ \mu\mathrm{W/m^2}.
\end{equation}
Equation (\ref{eq:seven}) gives $\Sigma_7=66.6$ $\mu$W\,m$^{-2}$K$^{-7}$. In the steady state,
\begin{equation}
T_e=\left(T^7+\frac{E^2}{R_\square\Sigma_7}\right)^{1/7}=0.961\ \mathrm{K}.
\label{eq:Te}
\end{equation}

Without screening, (\ref{eq:five}) gives $\Sigma_5=71.2$ mW\,m$^{-2}$K$^{-5}$. The same power would then give
\begin{equation}
T_e=\left(T^5+\frac{E^2}{R_\square\Sigma_5}\right)^{1/5}=0.5022\ \mathrm{K},
\end{equation}
a rise of 2.2 mK, against 461 mK with screening. In this model screening thus sets the electron temperature.

\paragraph{Check of the premises.} The radial integrand of the screened emission, $y^6/(e^y-1)$ with $y=\hbar uQ/(k_BT_e)$, peaks where $y=6(1-e^{-y})$, that is, at $y=5.98$. The corresponding wavenumber is $Q_d=yk_BT_e/(\hbar u)$. The mean free path follows from the Drude conductivity $1/R_\square=ne^2\tau/m$ and $\ell=v_F\tau$:
\begin{equation}
\ell=\frac{\hbar k_F}{ne^2R_\square}=182\ \mathrm{nm}.
\end{equation}

\begin{center}
\begin{tabular}{ll}
Wavenumber & Value (nm$^{-1}$)\\
\hline
$Q_d$ & 0.0888\\
$2k_F$ & 0.709\\
$q_s$ & 1.93\\
$1/\ell$ & 0.00549
\end{tabular}
\end{center}

The peak wavenumber is less than a fifth of $2k_F$, less than a tenth of $q_s$, and more than ten times $1/\ell$. The thermal energy $k_BT_e=0.0828$ meV is less than a hundredth of $E_F$.

The approximation $q\ll q_s$ can be tested within the static model. Keeping the full factor $(1+q_s/q)^{-2}$ under the integral multiplies the emission term $\Sigma_7T_e^7$ by 0.916.

\subsection{Solution (d): dependence on the field}

Differentiating (\ref{eq:Te}) at fixed $R_\square$ gives the logarithmic slope
\begin{equation}
\frac{d\ln T_e}{d\ln E}=\frac27\left[1-\left(\frac{T}{T_e}\right)^7\right].
\end{equation}
At the given field it equals 0.283. It tends to $2/7$ when $T_e\gg T$. The two terms in (\ref{eq:Te}) are equal at the field
\begin{equation}
E_c=\sqrt{R_\square\Sigma_7T^7}=10.2\ \mathrm{mV/m}.
\end{equation}
There $T_e=2^{1/7}T=0.552$ K. For $E\ll E_c$ the heating is quadratic in the field,
\begin{equation}
T_e-T\simeq\frac{E^2}{7R_\square\Sigma_7T^6}.
\end{equation}

\subsection{Solution (e): other couplings}

\paragraph{Piezoelectric coupling.} In a piezoelectric crystal the strain produces an electric field proportional to $Q$ times the displacement, so the potential is proportional to the displacement itself. The squared matrix element then varies as $1/Q$ at fixed direction, instead of as $Q$. The radial integrand of the unscreened loss falls from $Q^4$ to $Q^2$. Static screening again adds $Q^2$. The crystal's anisotropy enters the angular integral and leaves the exponents unchanged. For bulk phonons the loss is proportional to $T_e^p-T^p$, with the following $p$.

\begin{center}
\begin{tabular}{lcc}
Coupling & Unscreened & Screened\\
\hline
Deformation potential & 5 & 7\\
Piezoelectric & 3 & 5
\end{tabular}
\end{center}

\paragraph{Graphene with two-dimensional phonons.} Take linear bands of velocity $v_F$ and degeneracy 4, an unscreened deformation potential $D$, and longitudinal phonons confined to the sheet. Now $\rho$ is the mass per area, and $\nu=2|E_F|/(\pi\hbar^2v_F^2)$. The overlap of the band states, $(1+\cos\vartheta)/2$ for scattering through an angle $\vartheta$, tends to 1 for $q\ll k_F$. Equation (\ref{eq:S}) holds with $\sin\theta=1$, and $u\ll v_F$ sets its root to 1. The mode integral in (\ref{eq:golden}) becomes $\int d^2q/(2\pi)^2$, with the area in place of $V$. Thus
\begin{equation}
\frac PA=\frac{\hbar D^2\nu u}{2\pi\rho v_F}\int_0^\infty\!dq\,q^3[N(T_e)-N(T)].
\end{equation}
The integral of each Planck factor is $(\pi^4/15)(k_BT/\hbar u)^4$, and so
\begin{equation}
\frac PA=\frac{\pi^2D^2|E_F|k_B^4}{15\rho\hbar^5v_F^3u^3}\,(T_e^4-T^4).
\end{equation}
The exponent is one less than that of the unscreened loss to bulk phonons, because the mode sum has one dimension fewer.